# Equal Sharing of Axial Misfit in a Core-Shell Nanowire: verification in Python

```python
"""Axial misfit sharing in a concentric core-shell nanowire.

Result under test: with equal Young's moduli and equal Poisson ratios, the
axial elastic strains are +f/2 (core) and -f/2 (shell) when b = sqrt(2)*a.
a: core radius, b: outer radius (nm); f: relaxed shell lattice excess;
E: Young's modulus (GPa); nu: Poisson ratio; q: radial stress at interface;
tau: surface stress (N/m = GPa nm). Energies per length are in GPa nm^2.
The reference calculation minimises elastic energy over a piecewise-linear
radial displacement and one common axial strain, without sharing formulas.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import e as electron_charge


def isotropic(E, nu):
    """Stiffness for normal strains (radial, hoop, axial)."""
    compliance = (np.eye(3) * (1 + nu) - nu * np.ones((3, 3))) / E
    return np.linalg.inv(compliance)


def cubic_along_111(c11, c12, c44):
    """Normal-strain stiffness with the third axis along [111]."""
    d = np.eye(3)
    tensor = c12 * np.einsum('ij,kl->ijkl', d, d)
    tensor += c44 * (np.einsum('ik,jl->ijkl', d, d)
                     + np.einsum('il,jk->ijkl', d, d))
    for n in range(3):
        tensor[n, n, n, n] += c11 - c12 - 2 * c44
    axes = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
    axes /= np.linalg.norm(axes, axis=1)[:, None]
    return np.einsum('ai,aj,bk,bl,ijkl->ab', axes, axes, axes, axes, tensor)


def solve_wire(c_core, c_shell, a, b, misfit, tau=0.0, n=120):
    """Minimise energy; misfit holds shell (radial, hoop, axial) values."""
    nodes = np.r_[np.linspace(0, a, n + 1), np.linspace(a, b, n + 1)[1:]]
    last = 2 * n
    axial = last + 1
    K = np.zeros((axial + 1, axial + 1))
    F = np.zeros(axial + 1)
    elements = []
    for i in range(last):
        h = nodes[i + 1] - nodes[i]
        r = (nodes[i + 1] + nodes[i]) / 2
        area = 2 * np.pi * r * h
        B = np.array([[-1 / h, 1 / h, 0],
                      [0.5 / r, 0.5 / r, 0], [0, 0, 1]])
        C = c_core if i < n else c_shell
        free = np.zeros(3) if i < n else np.array(misfit, float)
        dof = [i, i + 1, axial]
        K[np.ix_(dof, dof)] += area * B.T @ C @ B
        F[dof] += area * B.T @ C @ free
        elements.append((dof, B, C, free, area))
    F[last] -= 2 * np.pi * tau
    F[axial] -= 2 * np.pi * b * tau
    x = np.zeros(axial + 1)
    x[1:] = np.linalg.solve(K[1:, 1:], F[1:])   # centre cannot move
    energy = 0.0
    mean = np.zeros((2, 3))
    areas = np.zeros(2)
    for i, (dof, B, C, free, area) in enumerate(elements):
        elastic = B @ x[dof] - free
        stress = C @ elastic
        energy += area * elastic @ stress / 2
        part = 0 if i < n else 1
        mean[part] += area * stress
        areas[part] += area
    mean /= areas[:, None]
    return dict(core=x[axial], shell=x[axial] - misfit[2],
                stress_core=mean[0, 2], stress_shell=mean[1, 2],
                q=mean[0, 0], energy=energy)


# Rough rounded parameters for the example
E, nu, f, a = 140.0, 0.20, 0.007, 20.0
b = np.sqrt(2) * a
thickness = b - a
all_directions = np.array([f, f, f])
C = isotropic(E, nu)
wire = solve_wire(C, C, a, b, all_directions)

# Main result, stresses, and the radius ratio found by search
assert abs(wire['core'] / f - 0.5) < 1e-8
assert abs(wire['shell'] / f + 0.5) < 1e-8
stress_formula = E * f / (2 * (1 - nu))
q_formula = E * f / (4 * (1 - nu))
# discretisation error of the radial mesh sets these tolerances
assert abs(wire['stress_core'] / stress_formula - 1) < 1e-3
assert abs(wire['stress_shell'] / stress_formula + 1) < 1e-3
assert abs(wire['q'] / q_formula - 1) < 1e-3
ratio = brentq(lambda s: solve_wire(C, C, a, s * a, all_directions,
                                    n=40)['core'] / f - 0.5, 1.1, 2.0)
assert abs(ratio - np.sqrt(2)) < 1e-7

# Other radius ratios, and parallel bars with unequal moduli
for s in (1.15, 1.8, 3.0):
    trial = solve_wire(C, C, a, s * a, all_directions)
    assert abs(trial['core'] / f - (1 - 1 / s**2)) < 1e-8
for s, E_shell in ((1.3, 70.0), (np.sqrt(2), 210.0)):
    trial = solve_wire(isotropic(E, 0), isotropic(E_shell, 0),
                       a, s * a, all_directions)
    bar_share = E_shell * (s**2 - 1) / (E + E_shell * (s**2 - 1))
    assert abs(trial['core'] / f - bar_share) < 1e-8

# Equal Young's moduli alone do not suffice when sideways forces act
nu_shell = 0.30
poisson = solve_wire(C, isotropic(E, nu_shell), a, b, all_directions)
predicted = f / 2 - poisson['q'] * (nu - nu_shell) / E
assert abs(poisson['core'] - predicted) < 1e-8 * f
assert abs(poisson['core'] / f - 0.5) > 0.01

# Rough cubic constants C11, C12, C44 in GPa; 10 percent InAs in the shell
gaas = np.array([120.0, 54.0, 60.0])
inas = np.array([83.0, 45.0, 40.0])
mixed = 0.9 * gaas + 0.1 * inas
C_core, C_shell = cubic_along_111(*gaas), cubic_along_111(*mixed)
E_core_111 = 1 / np.linalg.inv(C_core)[2, 2]
E_shell_111 = 1 / np.linalg.inv(C_shell)[2, 2]
nu_core_111 = -np.linalg.inv(C_core)[0, 2] * E_core_111
nu_shell_111 = -np.linalg.inv(C_shell)[0, 2] * E_shell_111
same_crystal = solve_wire(C_core, C_core, a, b, all_directions)
assert abs(same_crystal['core'] / f - 0.5) < 1e-8
crystal = solve_wire(C_core, C_shell, a, b, all_directions)

# Surface stress shifts both strains by the same amount
tau = 1.0
surface = solve_wire(C, C, a, b, all_directions, tau=tau)
surface_shift = -2 * (1 - nu) * tau / (E * b)
assert abs((surface['core'] - wire['core']) / surface_shift - 1) < 1e-6
assert abs((surface['shell'] - wire['shell']) / surface_shift - 1) < 1e-6

# Thickness error, thermal misfit and choice of reference lattice
thicker = solve_wire(C, C, a, b + 1.0, all_directions)
expansion_difference, cooling = 1e-7, 450.0
thermal_misfit = expansion_difference * cooling
reference_change = f - f / (1 + f)

# First dislocation loop: energy released per unit axial Burgers length
step = 1e-4
axial_step = np.array([0, 0, step])
upper = solve_wire(C, C, a, b, all_directions + axial_step)['energy']
lower = solve_wire(C, C, a, b, all_directions - axial_step)['energy']
core_force = stress_formula * np.pi * a**2
assert abs((upper - lower) / (2 * step) / core_force - 1) < 1e-3
burgers = 0.4
to_eV = 1e-18 / electron_charge
loop_gain = core_force * burgers * to_eV
line_energy = (E * burgers**2 / (8 * np.pi * (1 - nu**2))
               * (np.log(thickness / burgers) + 1))
loop_cost = 2 * np.pi * a * line_energy * to_eV
assert loop_gain < loop_cost

print(f"Young's modulus, both parts: {E:.0f} GPa")
print(f"Poisson ratio, both parts: {nu:.2f} (no unit)")
print(f"misfit f: {100*f:.2f} %")
print(f"core radius: {a:.2f} nm")
print(f"outer radius: {b:.2f} nm")
print(f"shell thickness: {thickness:.2f} nm")
print(f"core area: {np.pi*a**2:.1f} nm^2")
print(f"shell area: {np.pi*(b**2-a**2):.1f} nm^2")
print(f"radius ratio found by search: {ratio:.6f} (no unit)")
print(f"core axial strain, energy minimum: {100*wire['core']:.4f} %")
print(f"shell axial strain, energy minimum: {100*wire['shell']:.4f} %")
print(f"core axial stress, bar model: {E*f/2:.4f} GPa")
print(f"core axial stress, formula: {stress_formula:.4f} GPa")
print(f"core axial stress, energy minimum: {wire['stress_core']:.4f} GPa")
print(f"shell mean axial stress: {wire['stress_shell']:.4f} GPa")
print(f"interface radial stress, formula: {q_formula:.4f} GPa")
print(f"interface radial stress, minimum: {wire['q']:.4f} GPa")
print(f"test shell Poisson ratio: {nu_shell:.2f} (no unit)")
print(f"core share, unequal Poisson: {100*poisson['core']/f:.2f} %")
print(f"interface stress, unequal Poisson: {poisson['q']:.4f} GPa")
print("rough GaAs C11, C12, C44:", *gaas, "GPa")
print("rough InAs C11, C12, C44:", *inas, "GPa")
print(f"core [111] Young's modulus: {E_core_111:.1f} GPa")
print(f"shell [111] Young's modulus: {E_shell_111:.1f} GPa")
print(f"core [111] Poisson ratio: {nu_core_111:.4f} (no unit)")
print(f"shell [111] Poisson ratio: {nu_shell_111:.4f} (no unit)")
print(f"core share, crystal constants: {100*crystal['core']/f:.2f} %")
print(f"rough surface stress: {tau:.1f} N/m")
print(f"strain shift from surface stress: {100*surface_shift:.4f} %")
print(f"core strain with surface stress: {100*surface['core']:.4f} %")
print(f"shell strain with surface stress: {100*surface['shell']:.4f} %")
print(f"core share, shell 1 nm thicker: {100*thicker['core']/f:.2f} %")
print(f"rough expansion difference: {expansion_difference:.1e} 1/K")
print(f"cooling from growth: {cooling:.0f} K")
print(f"thermal misfit size: {100*thermal_misfit:.4f} %")
print(f"change of f with shell reference: {100*reference_change:.4f} %")
print(f"Burgers length, taken as fully axial: {burgers:.2f} nm")
print(f"energy released by first loop: {loop_gain:.0f} eV")
print(f"rough energy cost of first loop: {loop_cost:.0f} eV")
print("no test failed")
```

Printed output:

```
Young's modulus, both parts: 140 GPa
Poisson ratio, both parts: 0.20 (no unit)
misfit f: 0.70 %
core radius: 20.00 nm
outer radius: 28.28 nm
shell thickness: 8.28 nm
core area: 1256.6 nm^2
shell area: 1256.6 nm^2
radius ratio found by search: 1.414214 (no unit)
core axial strain, energy minimum: 0.3500 %
shell axial strain, energy minimum: -0.3500 %
core axial stress, bar model: 0.4900 GPa
core axial stress, formula: 0.6125 GPa
core axial stress, energy minimum: 0.6125 GPa
shell mean axial stress: -0.6125 GPa
interface radial stress, formula: 0.3062 GPa
interface radial stress, minimum: 0.3062 GPa
test shell Poisson ratio: 0.30 (no unit)
core share, unequal Poisson: 53.25 %
interface stress, unequal Poisson: 0.3182 GPa
rough GaAs C11, C12, C44: 120.0 54.0 60.0 GPa
rough InAs C11, C12, C44: 83.0 45.0 40.0 GPa
core [111] Young's modulus: 142.5 GPa
shell [111] Young's modulus: 138.0 GPa
core [111] Poisson ratio: 0.1875 (no unit)
shell [111] Poisson ratio: 0.1898 (no unit)
core share, crystal constants: 49.27 %
rough surface stress: 1.0 N/m
strain shift from surface stress: -0.0404 %
core strain with surface stress: 0.3096 %
shell strain with surface stress: -0.3904 %
core share, shell 1 nm thicker: 53.36 %
rough expansion difference: 1.0e-07 1/K
cooling from growth: 450 K
thermal misfit size: 0.0045 %
change of f with shell reference: 0.0049 %
Burgers length, taken as fully axial: 0.40 nm
energy released by first loop: 1922 eV
rough energy cost of first loop: 2935 eV
no test failed
```
